Hole optical mass of GeTe from an undamped Drude reflectance minimum

**Problem**

A thick sample of crystalline GeTe contains p = 5.0 × 10²⁰ holes per cm³. Its bound electrons contribute a constant, real background permittivity ε∞ = 35. Infrared light falls on it from vacuum at normal incidence, and the reflectance has a minimum at the photon energy E_min = 0.26 eV, a wavelength of 4.77 μm. Treat the holes as free carriers without damping, the material as isotropic and non-magnetic, and the sample as a half-space, so that no light returns from its back surface. (Without damping nothing absorbs the light where ε > 0. In a real sample it is absorption, or a rough or wedged back face, that removes this light.) What is the optical mass m of the holes?

All permittivities are relative to ε₀, fields vary as exp(−iωt), and m_e is the free-electron mass.

**A tempting solution**

The free holes respond to the field F of the light according to

m d²x/dt² = eF.

For a field of angular frequency ω, the second time derivative multiplies x by −ω², so

x = −eF/(mω²).

The displacement is opposite to the force, as for any undamped free particle driven at a single frequency. The holes' polarization is P = pex = −pe²F/(mω²). Adding P/(ε₀F) to the background gives the total permittivity

ε(ω) = ε∞ − pe²/(ε₀mω²).

At low frequency ε is negative and the material reflects like a metal. At high frequency it is positive and light enters. The change occurs at ε = 0, the screened plasma frequency, so the reflectance minimum is placed there:

ε∞ = pe²/(ε₀mω_min²), or m = pe²/(ε₀ε∞ω_min²).

For numbers in eV, multiply numerator and denominator by ħ² and define

D = ħ²pe²/(ε₀m_e) = 0.6894 eV².

This is the squared plasma energy that the holes would have with mass m_e and no background. Then

m/m_e = D/(ε∞E_min²) = 0.6894/(35 × 0.0676) = 0.291.

**Where it fails**

The permittivity is right. The fault is the claim that the minimum lies at ε = 0, which was never derived from the reflectance.

Let the incident electric field at the surface be 1, the reflected field r and the transmitted field t. The tangential electric field is continuous:

1 + r = t.

The magnetic field of a wave is proportional to n times its electric field, with n² = ε, and it changes sign for the reflected wave because that wave travels backwards. Its continuity gives

1 − r = nt.

Inserting t from the first equation gives 1 − r = n + nr, hence

r = (1 − n)/(1 + n), R = |r|².

At ε = 0 we have n = 0, r = 1 and R = 1. The tempting solution has put the minimum at a point of total reflection.

**The right condition**

The reflected amplitude vanishes when n = 1, that is, when ε = 1. The total polarization of the material is ε₀(ε − 1)F. At ε = 1 the polarization of the holes, which opposes the field, cancels that of the bound electrons, which follows it. No net polarization is left to radiate a reflected wave.

It remains to show that there is no other minimum. The derivative

dε/dω = 2pe²/(ε₀mω³)

is positive, so ε rises steadily with frequency and passes through three ranges.

For ε < 0, n = iκ with κ real. The numbers 1 − iκ and 1 + iκ have equal modulus, so R = 1.

For 0 < ε < 1, n is real and lies between 0 and 1. Write −r = (n − 1)/(n + 1) = 1 − 2/(n + 1), which increases with n. It goes from −1 to 0, so its square R falls from 1 to 0.

For ε > 1, the same quantity is positive and still increasing, so R rises. Its high-frequency limit is [(√35 − 1)/(√35 + 1)]² = 0.505.

The zero at ε = 1 is therefore the single minimum. It exists if ε∞ > 1, since otherwise ε never reaches 1 at a finite frequency.

**The mass**

Setting ε = 1 at ω_min gives

ε∞ − 1 = pe²/(ε₀mω_min²),

and solving for m,

m = pe²/[ε₀(ε∞ − 1)ω_min²], or m/m_e = D/[(ε∞ − 1)E_min²].

With the given values,

m/m_e = 0.6894/(34 × 0.0676) = 0.300.

The optical mass is 0.300 m_e, or 2.73 × 10⁻³¹ kg.

Putting this mass back into ε and R gives:

- at 0.25 eV, ε = −1.77 and R = 1;
- at 0.26 eV, ε = 1.00 and R = 0;
- at 0.27 eV, ε = 3.47 and R = 0.091;
- at 0.30 eV, ε = 9.46 and R = 0.259.

The zero of ε lies at E_min√[(ε∞ − 1)/ε∞] = 0.2563 eV, less than 4 meV below the minimum. In this model R falls from 1 to 0 within that interval. The two points are close because ε∞ is large, and for the same reason the wrong mass is not far off. The ratio of wrong to right mass is (ε∞ − 1)/ε∞ = 34/35, an error of −2.9 % relative to the right mass. For ε∞ = 2 the same slip would halve the mass.

**Errors in the input**

Taking the logarithm of the result and differentiating gives, for small errors,

dm/m = dp/p − dε∞/(ε∞ − 1) − 2 dE_min/E_min.

For finite changes, one at a time with the other inputs fixed, the full formula gives 0.330 m_e if p is 10 % larger, 0.276 m_e if ε∞ is 38, and 0.278 m_e if the minimum is at 0.27 eV. Each of these errors matters more here than the choice between ε∞ and ε∞ − 1, but that choice is an error of principle that better data would not remove.

**When the holes are damped**

Collisions at a rate γ add a friction term mγ dx/dt to the equation of motion. Since d/dt gives −iω, the factor ω² in the Drude term becomes ω² + iγω. The permittivity is then complex and cannot equal 1 at a real frequency, so R no longer reaches zero.

For weak damping the shift of the minimum can be found by expansion. Let ω₀ be the undamped minimum, A = ε∞ − 1, g = γ/ω₀, and s = (ω − ω₀)/ω₀. Since pe²/(ε₀m) = Aω₀², the permittivity is ε = 1 + A − Aω₀²/(ω² + iγω). Write this as 1 + a + ib. Separating real and imaginary parts, and anticipating that s is of order g²,

a ≈ A(2s + g²), b² ≈ A²g²(1 − 6s − 2g²).

With δ = a + ib small, n ≈ 1 + δ/2 − δ²/8. Therefore 1 − n ≈ −(δ/2)(1 − δ/4) and 1 + n ≈ 2(1 + δ/4), so

r ≈ −(δ/4)(1 − δ/2), 16R ≈ (a² + b²)(1 − a).

The last expression omits terms of order b⁴, which vary with s only at higher order and so do not affect the position of the minimum here. The leading terms that depend on s are those in a² − 6A²g²s − aA²g². Since da/ds = 2A, their derivative vanishes when

4Aa − 6A²g² − 2A³g² = 0, or a = Ag²(A + 3)/2.

Equating this to A(2s + g²) gives 2s = g²(A + 1)/2, and thus

s = ε∞γ²/(4ω₀²).

The minimum moves up in energy. The expansion needs b ≪ 1, which for large ε∞ means ε∞γ/ω₀ ≪ 1. This is much stricter than γ ≪ ω₀.

If the collision rate in the infrared is the same as for direct current, a rough mobility of μ = 60 cm²/Vs gives ħγ = ħe/(μm) = 0.064 eV at m = 0.300 m_e. Then ε∞γ/ω₀ = 8.7, and the weak-damping formula cannot be used. The minimum of the full damped reflectance, found numerically, lies at 0.278 eV for this mass. To bring it back to the observed 0.26 eV, the holes must be heavier. With the mobility held at 60 cm²/Vs and γ recalculated for each mass, the result is m = 0.340 m_e, 13 % above the undamped value. The reflectance at the minimum is then 0.28. A measured minimum well above zero, on a smooth and thick sample, is thus a warning that the undamped formula may not suffice.

**Which mass has been found**

The optical mass measures how readily the whole hole gas accelerates. For a filled Fermi sphere of radius k_F in an isotropic band with hole energy E(k), 1/m is the average of ∇²E/(3ħ²) over the sphere. By the divergence theorem the integral of ∇²E is 4πk_F²E′(k_F). Dividing by the volume 4πk_F³/3 and by 3ħ² gives

1/m = E′(k_F)/(ħ²k_F).

The mass is therefore set by the slope of the band at the Fermi surface. Take as an illustration the non-parabolic band

ħ²k²/(2m₀) = E(1 + E/E_g),

where m₀ is the mass at the band edge. Differentiating with respect to k gives ħ²k/m₀ = E′(1 + 2E/E_g), and so

m = m₀(1 + 2E_F/E_g).

For four equal isotropic valleys, each holding p/4 holes in two spin states, k_F = (3π²p/4)^(1/3). Putting m₀ = m/(1 + 2E_F/E_g) into the band equation at k_F gives, for m = 0.300 m_e,

E_F(1 + E_F/E_g)/(1 + 2E_F/E_g) = ħ²k_F²/(2m) = 0.304 eV.

With a rough gap E_g = 0.6 eV the solution is E_F = 0.43 eV. This is about 17 times the thermal energy at 300 K, so within this four-valley model thermal smearing of the Fermi surface is small. If further bands take up holes, E_F is lower and those holes are less degenerate. The edge mass is then m₀ = 0.300/(1 + 0.86/0.6) ≈ 0.12 m_e. This number shows the size of the effect and is not a determination of m₀: E_F is comparable with E_g, and real GeTe has further valence-band maxima, which holes may also occupy at this E_F. The measured 1/m is then an average over all the holes, not a property of one set of valleys.

Anisotropic valleys bring in another distinction. For four equivalent valleys along the cube diagonals, cubic symmetry makes the average inverse-mass tensor isotropic. Its trace is 1/m_l + 2/m_t, where m_l and m_t are the longitudinal and transverse masses, so

1/m = (1/m_l + 2/m_t)/3.

For a trial ratio m_l/m_t = 5, m = 0.300 m_e requires m_t = 0.22 m_e and m_l = 1.10 m_e. The density-of-states mass of one valley, (m_l m_t²)^(1/3), is 0.38 m_e. The optical mass should not be inserted where that mass is required.

**Beside real GeTe**

Crystalline GeTe is strongly p-type because of germanium vacancies, and hole densities of roughly 10²⁰ to 10²¹ cm⁻³ are typical. The density, permittivity and mobility used here are rough values for that regime, and E_min is a chosen input, not a measurement. Of the corrections to the optical mass evaluated here, damping is the largest for the assumed mobility of 60 cm²/Vs, at +13 %. It depends strongly on that input: it is +27 % at 30, +8 % at 100 and only +1 % at 500 cm²/Vs. The next two corrections are taken without damping, relative to 0.300 m_e. A background that rises with energy, modelled by an interband oscillator at 2 eV, lowers the mass to 0.295 m_e. A polar phonon at 10 meV with static strength 200 raises it to 0.303 m_e. At room temperature the crystal is rhombohedral, so its valleys are not all equivalent and the mass can depend on the direction of the field. Thickness matters too: in the damped example the light intensity falls by a factor e in 336 nm. Memory layers some tens of nanometres thick are far thinner than this, and their spectra must be analysed with reflections from both surfaces included. The numerical output below lists the values used.

Computed values

```
hole density p = 5.0e+20 cm^-3
background permittivity = 35.0
energy of minimum = 0.260 eV
wavelength of minimum = 4.77 um
angular frequency of minimum = 3.9501e+14 rad/s
squared plasma energy for m_e = 0.6894 eV^2
optical mass = 0.3000 m_e
optical mass = 2.732e-31 kg
unscreened plasma energy = 1.516 eV
energy where permittivity is zero = 0.2563 eV
at 0.25 eV: permittivity -1.774, R 1.0000
at 0.26 eV: permittivity 1.000, R 0.0000
at 0.27 eV: permittivity 3.472, R 0.0909
at 0.30 eV: permittivity 9.462, R 0.2594
high-energy limit of R = 0.505
mass if permittivity set to 0 = 0.2914 m_e
mass for p +10 % = 0.3300 m_e
mass for eps_inf +3 = 0.2756 m_e
mass for E_min +0.01 eV = 0.2781 m_e
rough mobility = 60 cm^2/Vs
damping energy at undamped mass = 0.0643 eV
eps_inf * damping / E_min = 8.66
damped minimum at undamped mass = 0.2780 eV
mass corrected for damping = 0.3400 m_e
damping correction to mass = 13.3 %
R at damped minimum, corrected mass = 0.284
absorption length there = 336 nm
interband oscillator energy = 2.0 eV
mass with interband dispersion = 0.2949 m_e
phonon energy = 10 meV, strength = 200
mass with phonon term = 0.3026 m_e
valleys = 4, gap = 0.6 eV, T = 300 K
parabolic Fermi energy = 0.304 eV
thermal energy kT = 0.0259 eV
non-parabolic Fermi energy = 0.431 eV
non-parabolic Fermi energy / kT = 16.7
non-parabolic band-edge mass = 0.1231 m_e
trial valley mass ratio = 5.0
transverse, longitudinal mass = 0.220, 1.100 m_e
one-valley density-of-states mass = 0.3761 m_e
```
